# The first-shell cut behind the magic angle at $w_0/w_1=$ 0.8

**The claim and the assumption.** For a twisted honeycomb bilayer the one-shell continuum model gives

$$\frac{v^*}{v}=\frac{1-3\alpha_1^2}{1+3\alpha_0^2+3\alpha_1^2},\qquad \alpha_i=\frac{w_i}{\hbar v k_\theta},$$

with $w_0$ the AA and $w_1$ the AB tunnelling energy. The zero sits at $\alpha_1=1/\sqrt3$, whatever $w_0$ is. The assumption I want to test is the cut: a Bloch state at the Dirac point of layer 1 may spread to three plane waves of layer 2, and no further. Here I let it spread one shell more.

## Conventions

I work in one valley, with linear Dirac cones and the same unrotated Pauli matrices in both layers. Energies are in units of $\hbar v k_\theta$ and momenta in units of $k_\theta=2\sin(\theta/2)\,K$, where $K=4\pi/3a$ and $a$ is the lattice constant. The momentum $k$ is measured from the Dirac point of layer 1.

Tunnelling from layer 1 to layer 2 adds one of three unit vectors $\mathbf q_j$, at angles $\beta_j=-\pi/2+2\pi(j-1)/3$. With $z_j=e^{i\beta_j}$,

$$s_j=\boldsymbol\sigma\cdot\mathbf q_j=\begin{pmatrix}0&\bar z_j\\ z_j&0\end{pmatrix},\qquad
T_j=\begin{pmatrix}\alpha_0&-i\alpha_1\bar z_j\\ i\alpha_1 z_j&\alpha_0\end{pmatrix}.$$

Each $T_j$ is Hermitian, and $\sum_j\mathbf q_j=0$.

## Where the cut enters

At $k=0$ I look for a zero-energy state with amplitude $\psi_0$ on the central plane wave and $\psi_j$ on the wave at $\mathbf q_j$. The equation on site $j$ is

$$s_j\psi_j+T_j\psi_0+(\text{tunnelling back from the second shell})=0 .$$

The cut deletes the bracket. Since $s_j^2=1$, this leaves $\psi_j=-s_jT_j\psi_0$. The equation on the central site then requires $\sum_jT_js_jT_j\psi_0=0$. It holds for both spinor components, because $T_js_jT_j=(\alpha_0^2-\alpha_1^2)s_j$ and the $s_j$ sum to zero. So there is a zero-energy doublet.

To first order in $k$, the velocity is the projection of $\boldsymbol\sigma$ onto this doublet, divided by the norm:

$$\sum_jT_js_j\,\boldsymbol\sigma\,s_jT_j=-3\alpha_1^2\,\boldsymbol\sigma,\qquad \sum_jT_j^2=3(\alpha_0^2+\alpha_1^2).$$

Adding the central site's $\boldsymbol\sigma$ and 1 reproduces the one-shell formula.

## Restoring the second shell

From $\mathbf q_j$ the electron can tunnel back to layer 1 by subtracting $\mathbf q_l$ with $l\neq j$. That gives six new waves at $\mathbf p_{jl}=\mathbf q_j-\mathbf q_l$, all with $|\mathbf p_{jl}|^2=3$. Each couples to one first-shell site, namely $j$. Writing $P_{jl}=\boldsymbol\sigma\cdot\mathbf p_{jl}$, so that $P_{jl}^{-1}=P_{jl}/3$,

$$\psi_{jl}=-\tfrac13P_{jl}T_l\psi_j .$$

Putting this into the equation on site $j$ replaces $s_j$ by

$$s_j-\tfrac13\sum_{l\ne j}T_lP_{jl}T_l=(1-\alpha_0^2)\,s_j .$$

To get the right-hand side I extend the sum to all $l$, since the $l=j$ term is zero. The part with $s_l$ is $\sum_lT_ls_lT_l=0$. In the part with $s_j$, the $\alpha_1^2$ terms cancel over the three directions, as do the $\alpha_0\alpha_1$ terms, and $3\alpha_0^2s_j$ remains.

So the second shell acts back on the first through AA tunnelling alone. With $D=1-\alpha_0^2\neq0$, the first-shell amplitudes become $\psi_j=-s_jT_j\psi_0/D$. The doublet stays at zero energy, because the central equation is merely rescaled by $1/D$.

### Velocity of the new waves

Let $A$ and $B$ label the doublet members grown from $\psi_0=(1,0)$ and $(0,1)$. I need the product of the upper component of $A$ (conjugated) with the lower component of $B$, summed over sites. The other products cancel between sites related by threefold rotation. On the second shell,

$$(\psi^A_{jl})_{\rm up}=\frac{\bar p_{jl}}{3D}\left(\alpha_0^2z_j-\alpha_1^2z_l\right),\qquad
(\psi^B_{jl})_{\rm low}=\frac{p_{jl}}{3D}\left(\alpha_0^2\bar z_j-\alpha_1^2\bar z_l\right),$$

where $p_{jl}=z_j-z_l$. With $\rho=z_l\bar z_j=e^{\pm2\pi i/3}$, the product is

$$\frac{1}{9D^2}\left[\alpha_0^2(1-\rho)+\alpha_1^2(1-\bar\rho)\right]^2 .$$

Both signs of the phase and three values of $j$ add up to $(\alpha_0^4+4\alpha_0^2\alpha_1^2+\alpha_1^4)/D^2$.

The norm of the second shell follows from $\sum_{l\ne j}T_l^2$ in the same way. It is $[2(\alpha_0^2+\alpha_1^2)^2+4\alpha_0^2\alpha_1^2]/D^2$.

### Result with two shells

Multiplying numerator and denominator by $D^2$,

$$\boxed{\frac{v^*}{v}=\frac{(1-\alpha_0^2)^2-3\alpha_1^2+\alpha_0^4+4\alpha_0^2\alpha_1^2+\alpha_1^4}{(1-\alpha_0^2)^2+3(\alpha_0^2+\alpha_1^2)+2(\alpha_0^2+\alpha_1^2)^2+4\alpha_0^2\alpha_1^2}}$$

Expanding this and subtracting the one-shell formula gives the leading correction:

$$\delta\!\left(\frac{v^*}{v}\right)=-\left(7\alpha_0^4+16\alpha_0^2\alpha_1^2+\alpha_1^4\right)+O(\alpha^6).$$

The fourth-order coefficient is complete. A third-shell amplitude takes three tunnelling events, so its own contribution to the norm or the velocity is of sixth order. Its back-action on the inner shells also enters at sixth order.

## Size at $w_0/w_1=$ 0.8

Set $\alpha_0=r\alpha_1$ with $r=$ 0.8. The leading correction is then $-C\alpha_1^4$ with $C=$ 14.1, against $C=1$ in the chiral limit $r=0$. AA tunnelling, which leaves the one-shell zero untouched, dominates this coefficient.

For finite coupling I use the boxed formula:

| $\alpha_1$ | $v^*/v$, one shell | $v^*/v$, two shells |
|---|---|---|
| 0.2 | 0.735 | 0.721 |
| 0.4 | 0.291 | 0.238 |
| 0.577 | 0 | 0.0191 |

The correction lowers the velocity in the first two rows and raises it in the last. In the last row the second shell carries 28.1 percent of the norm of the two-shell state, which is the weight the cut had thrown away.

The zero cannot stay at $\alpha_1=1/\sqrt3$ for any $w_0$. There the boxed numerator equals

$$2\left(\alpha_0^2-\tfrac16\right)^2+\tfrac1{18}>0 .$$

To find the new zero, I put $u=r^2$ and solve the quadratic for $\alpha_1^2$. The smaller root is

$$\alpha_1^2=\frac{3+2u-\sqrt{5-4u-4u^2}}{2(1+4u+2u^2)} .$$

In this setting it gives $\alpha_1=$ 0.622, up from 0.577, a shift of 7.67 percent. The square root is real for $u\le(\sqrt6-1)/2$, that is for $r\le$ 0.851. Above that ratio the two-shell velocity has no zero at all.

To turn this into an angle I take a model bilayer with assumed $a=$ 0.25 nm, $v=$ 9 × 10⁵ m/s and $w_1=$ 0.11 eV. From

$$\theta=2\arcsin\frac{w_1}{2\alpha_1\hbar vK}$$

the one-shell magic angle is 1.100 degrees and the two-shell one is 1.021 degrees.

## Does the next shell undo it?

The zero lies at a coupling where a fourth-order argument gives no control, so I check with a larger basis. I keep 25 waves per layer: $m\mathbf b_1+n\mathbf b_2$ in layer 1 and the same set shifted by $\mathbf q_1$ in layer 2. Here $|m|,|n|\le2$, $\mathbf b_1=\mathbf q_2-\mathbf q_1$ and $\mathbf b_2=\mathbf q_3-\mathbf q_1$.

A gap gives $|v^*|$ but not its sign. I therefore add a small probe $\lambda\sigma_x$, with $\lambda>0$, on the central wave. For $k$ along $x$, the $\sigma_x$ coefficient in the doublet becomes $(v^*/v)k+Z\lambda$ to first order, where $Z>0$ is the weight of the central wave. If $g(k)$ is half the gap, then for $|k|$ small compared with $\lambda$

$$\frac{g(k)-g(-k)}{2k}$$

has the sign of $v^*$. The finite basis breaks threefold symmetry, but two symmetries remain at $k=\lambda=0$. Conjugation with $\sigma_x$ takes $s_1,s_2,s_3$ to $-s_1,-s_3,-s_2$ and $T_1,T_2,T_3$ to $T_1,T_3,T_2$. The mirror $x\to-x$ combined with $\sigma_x$ and a sign change on layer 2 therefore takes the Hamiltonian $H$ to $-H$, which forbids offsets proportional to the identity and to $\sigma_x$ in the doublet. The combined twofold rotation and time reversal, which acts as $\sigma_x$ times complex conjugation, leaves $H$ unchanged and forbids $\sigma_z$. What remains is a $\sigma_y$ offset. Such an offset reduces the slope without changing its sign.

With $\lambda=$ 0.01 and $k=$ 0.001, the slope is 0.0041 at the one-shell zero and −0.017 at the two-shell zero. The sign changes, so the larger basis has a zero between the two. Measured against that zero, the second shell moves the magic coupling in the right direction, but too far.

**What I keep from this.** The one-shell formula owes its $w_0$-independent zero to the cut. At $w_0/w_1=$ 0.8 the first correction raises the magic $\alpha_1$ by 7.67 percent and lowers the model's magic angle by 0.078 degrees. The larger basis places a zero inside that interval.